**Finite-size correction for vertical ionisation of a charged vacancy**

A vacancy of charge *qe*, with ions relaxed in a cubic supercell of side *L*, changes its charge by *Δe* while the ions stay frozen. To leading order in 1/*L*, the supercell's vertical energy must then be raised by *α e²/(8π ε_vac L) · [2qΔ/ε_s + Δ²/ε_∞]*, where *α* is the cubic Madelung constant and *ε_s* and *ε_∞* are the static and high-frequency relative permittivities. The program minimises the energy of a microscopic lattice of electronic and ionic dipoles in supercells of several sizes. It asserts that the 1/*L* coefficients agree with the formulas in six cases, including electron capture and ions held at bulk sites. It also asserts the split into a static cross term and a high-frequency self term at each cell size, the 1/*L*³ decay of the remainder, and the finite-width term in a uniform medium. For V_O⁺ → V_O²⁺ with rough hafnia-like values (*ε_s* = 22, *ε_∞* = 5, *L* = 1.0 nm) the output gives a correction of 0.594 eV, against 0.279 eV with static screening alone and 1.226 eV with high-frequency screening alone. In the lattice model at 1.0 nm, the correction reduces the error relative to the infinite-cell limit from 0.541 eV to 0.053 eV.

## Numerical check

```python
"""Finite-size correction for vertical ionisation of a charged vacancy.

Result under test: a vacancy of charge q (units of e), with ions relaxed in a
cubic supercell of side L, changes its charge by d while the ions stay frozen.
The supercell energy difference must be raised by
    alpha e^2 / (8 pi eps_vac L) * (2 q d / eps_s + d^2 / eps_inf),
alpha = cubic Madelung constant, eps_s = static and eps_inf = high-frequency
relative permittivity. The remainder falls as 1/L^3.

Test system: simple cubic lattice (constant a) with electronic dipoles on the
anion sites (cell centre) and ionic dipoles on the cation sites (cell corner).
All charges and dipoles are Gaussian-smeared; the vacancy is on an anion site,
where the dipole vanishes by symmetry. Lattice units: a = e = eps_vac = 1.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import erfc

# ---------------- example parameters (rough, hafnia-like gate oxide) --------
EPS_INF, EPS_S = 5.0, 22.0
L_NM = 1.0
A_NM = 0.25                    # lattice constant of the test lattice
WIDTH_NM = 0.10                # Gaussian width of the defect charge
Q, D = 1, 1                    # V_O(+) -> V_O(2+)

SIG_DIP = 0.30                 # width of lattice dipoles, units of a
SIG_OLD, SIG_NEW = 0.40, 0.50  # widths of initial and added defect charge


def madelung(eps_diag, eta_scale=2.0):
    """Minus the image potential of a unit charge, unit cubic cell,
    diagonal permittivity tensor, Gaussian units (Ewald sum)."""
    eps = np.array(eps_diag, float)
    n = np.arange(-7, 8)
    pts = np.array(np.meshgrid(n, n, n)).reshape(3, -1).T
    pts = pts[np.any(pts != 0, axis=1)]
    eta = eta_scale * np.sqrt(eps.mean())
    det = np.prod(eps)
    s = np.sqrt((pts**2 / eps).sum(1))
    g2 = (2 * np.pi)**2 * (pts**2 * eps).sum(1)
    real = (erfc(eta * s) / s).sum() / np.sqrt(det)
    recip = (4 * np.pi * np.exp(-g2 / (4 * eta**2)) / g2).sum()
    return -(real + recip - 2 * eta / np.sqrt(np.pi * det) - np.pi / eta**2)


def lattice_terms(size, stiffness):
    """Quadratic energy of a size^3 supercell, resolved by wave vector.
    Returns A (dipole-dipole), h (dipole-charge), dd (charge-charge)."""
    n = np.arange(-3, 4)
    G = 2 * np.pi * np.array(np.meshgrid(n, n, n)).reshape(3, -1).T
    ks = 2 * np.pi * (np.arange(size) - size // 2) / size
    ky, kz = [x.ravel() for x in np.meshgrid(ks, ks)]
    A_all, h_all, dd = [], [], np.zeros((2, 2))
    for kx in ks:
        k = np.stack([np.full_like(ky, kx), ky, kz], axis=1)
        g = k[:, None, :] + G[None, :, :]
        g2 = (g**2).sum(-1)
        zero = g2 < 1e-12          # neutralising background removes g = 0
        w = np.where(zero, 0.0, 1.0 / np.where(zero, 1.0, g2))
        centre = np.exp(-0.5j * g.sum(-1))
        smear = np.exp(-SIG_DIP**2 * g2 / 2)
        b = np.concatenate([-1j * g * (smear * centre)[..., None],
                            -1j * g * smear[..., None]], axis=-1)
        bw = np.swapaxes(b.conj() * w[..., None], 1, 2)
        rho = np.stack([np.exp(-s**2 * g2 / 2) * centre
                        for s in (SIG_OLD, SIG_NEW)], axis=-1)
        rho = rho / np.sqrt(size**3)
        A_all.append(bw @ b + np.diag(stiffness))
        h_all.append(bw @ rho)
        rw = np.swapaxes(rho.conj() * w[..., None], 1, 2)
        dd += (rw @ rho).real.sum(0)
    return np.concatenate(A_all), np.concatenate(h_all), dd


def relax(terms, charges, frozen_ions=None):
    """Dipoles of lowest energy; ions optionally held at given dipoles."""
    A, h, _ = terms
    force = h @ np.array(charges, float)
    if frozen_ions is None:
        return -np.linalg.solve(A, force[..., None])[..., 0]
    f_el = force[:, :3] + (A[:, :3, 3:] @ frozen_ions[..., None])[..., 0]
    p_el = -np.linalg.solve(A[:, :3, :3], f_el[..., None])[..., 0]
    return np.concatenate([p_el, frozen_ions], axis=1)


def energy(terms, charges, p):
    A, h, dd = terms
    c = np.array(charges, float)
    linear = (p.conj() * (h @ c)).sum().real
    quad = (p.conj() * (A @ p[..., None])[..., 0]).sum().real
    return 0.5 * c @ dd @ c + linear + 0.5 * quad


def relaxed(terms, q, d):
    return energy(terms, (q, d), relax(terms, (q, d)))


def vertical(terms, q, d, bulk_ions=False):
    """Energy to add charge d at frozen ions, by explicit minimisation."""
    if bulk_ions:
        ions = np.zeros((len(terms[0]), 3), complex)
        start = relax(terms, (q, 0), ions)
    else:
        start = relax(terms, (q, 0))
        ions = start[:, 3:]
    end = relax(terms, (q, d), ions)
    return energy(terms, (q, d), end) - energy(terms, (q, 0), start)


# ---------------- Madelung constant ------------------------------------------
alpha = madelung((1, 1, 1))
assert abs(alpha - madelung((1, 1, 1), 2.5)) < 1e-10

# ---------------- permittivities from the response to a uniform field --------
coupling = lattice_terms(1, np.zeros(6))[0][0].real


def permittivity(k_el, k_ion=None):
    m = 3 if k_ion is None else 6
    stiff = np.array([k_el] * 3 + [k_ion or 0.0] * 3)[:m]
    field = np.array([1.0, 0, 0] * (m // 3))
    p = np.linalg.solve(coupling[:m, :m] + np.diag(stiff), field)
    return 1 + p[0::3].sum()


k_el = brentq(lambda x: permittivity(x) - EPS_INF, 1e-4, 10, xtol=1e-14)
k_ion = brentq(lambda x: permittivity(k_el, x) - EPS_S, 1e-3, 10, xtol=1e-14)
eps_inf, eps_s = permittivity(k_el), permittivity(k_el, k_ion)
stiffness = np.array([k_el] * 3 + [k_ion] * 3)

# ---------------- supercell energies -----------------------------------------
sizes = [4, 6, 8, 10, 12, 16, 20]
fit_sizes = np.array([8, 10, 12, 16, 20], float)
cases = {
    "charging 0->+1, relaxed": (lambda t: relaxed(t, 1, 0), 1 / eps_s),
    "vertical +1->+2": (lambda t: vertical(t, 1, 1),
                        2 / eps_s + 1 / eps_inf),
    "vertical +2->+1": (lambda t: vertical(t, 2, -1),
                        -4 / eps_s + 1 / eps_inf),
    "vertical 0->+1": (lambda t: vertical(t, 0, 1), 1 / eps_inf),
    "+1->+2, ions at bulk sites": (lambda t: vertical(t, 1, 1, True),
                                   3 / eps_inf),
    "relaxation after +1->+2": (
        lambda t: vertical(t, 1, 1) + relaxed(t, 1, 0) - relaxed(t, 1, 1),
        1 / eps_inf - 1 / eps_s),
}
data = {name: {} for name in cases}
for size in sizes:
    t = lattice_terms(size, stiffness)
    for name, (func, _) in cases.items():
        data[name][size] = func(t)
    # exact split at finite size: static cross term + electronic self term
    for q, d in ((1, 1), (2, -1)):
        cross = relaxed(t, q, d) - relaxed(t, q, 0) - relaxed(t, 0, d)
        split = cross + vertical(t, 0, d)
        assert abs(vertical(t, q, d) - split) < 1e-10

# energies expanded in odd inverse powers of the size (terms odd in g cancel)
basis = np.stack([fit_sizes**-p for p in (0, 1, 3, 5, 7)], axis=1)
measured, limit = {}, {}
for name, (_, predicted) in cases.items():
    coeff = np.linalg.solve(basis, [data[name][int(s)] for s in fit_sizes])
    limit[name] = coeff[0]
    measured[name] = -coeff[1] * 8 * np.pi / alpha
    # tolerance: truncation of the expansion in inverse size
    assert abs(measured[name] - predicted) < 2e-3, (name, measured[name],
                                                    predicted)

ion = "vertical +1->+2"
shift = alpha / (8 * np.pi) * cases[ion][1]
left = {s: data[ion][s] + shift / s - limit[ion] for s in sizes}
power = np.log(left[16] / left[20]) / np.log(20 / 16)
assert abs(power - 3) < 0.3

# ---------------- finite width of the charge in a uniform medium -------------
sig = WIDTH_NM / L_NM
n = np.arange(-10, 11)
pts = np.array(np.meshgrid(n, n, n)).reshape(3, -1).T
g2 = (2 * np.pi)**2 * (pts**2).sum(1)
g2 = g2[g2 > 0]
periodic = 0.5 * (np.exp(-sig**2 * g2) / g2).sum()
isolated = 1 / (8 * np.pi**1.5 * sig)
assert abs(isolated - periodic - (alpha / (8 * np.pi) - sig**2 / 2)) < 1e-8

# ---------------- worked example in eV ---------------------------------------
coul = const.e / (4 * np.pi * const.epsilon_0) * 1e9      # eV nm
unit = alpha * coul / (2 * L_NM)                          # eV


def correction(q, d, es=EPS_S, ei=EPS_INF):
    return unit * (2 * q * d / es + d**2 / ei)


main = correction(Q, D)
all_static = unit * ((Q + D)**2 - Q**2) / EPS_S
all_fast = unit * ((Q + D)**2 - Q**2) / EPS_INF
mixed_wrong = unit * ((Q + D)**2 / EPS_INF - Q**2 / EPS_S)
initial = unit * Q**2 / EPS_S
final_relaxed = unit * (Q + D)**2 / EPS_S

width_term = 2 * np.pi * coul * WIDTH_NM**2 / L_NM**3 * main / unit
aniso_s, aniso_i = (18.0, 22.0, 26.0), (4.5, 5.0, 5.5)
aniso = coul / (2 * L_NM) * (2 * Q * D * madelung(aniso_s)
                             + D**2 * madelung(aniso_i))
field = coul / (L_NM / 2)**2 * 10                         # MV/cm
to_ev = 4 * np.pi * coul / A_NM

print(f"Madelung constant alpha: {alpha:.6f}")
print(f"e^2/(4 pi eps_vac): {coul:.5f} eV nm")
print(f"eps_inf, eps_s (rough, hafnia-like): {EPS_INF:.1f}, {EPS_S:.1f}")
print(f"cell side L: {L_NM:.2f} nm")
print(f"alpha e^2/(8 pi eps_vac L): {unit:.4f} eV")
print("-- V_O(+) -> V_O(2+), vertical --")
print(f"cross term (static): {unit * 2 * Q * D / EPS_S:.4f} eV")
print(f"self term (high-frequency): {unit * D**2 / EPS_INF:.4f} eV")
print(f"correction to vertical energy: {main:.4f} eV")
print(f"same, in kJ/mol: {main * const.e * const.N_A / 1e3:.2f} kJ/mol")
print(f"wrong recipe, all static: {all_static:.4f} eV")
print(f"wrong recipe, all high-frequency: {all_fast:.4f} eV")
print(f"wrong recipe, (q+d)^2/eps_inf - q^2/eps_s: {mixed_wrong:.4f} eV")
print(f"initial-state correction: {initial:.4f} eV")
print(f"frozen final-state total correction: {initial + main:.4f} eV")
print(f"relaxed final-state correction: {final_relaxed:.4f} eV")
print(f"relaxation-energy correction: {initial+main-final_relaxed:.4f} eV")
print(f"electron capture V_O(2+) -> V_O(+), leading term: {correction(2, -1):.4f} eV")
print("-- lattice test: 1/L screening factor, measured | formula --")
for name, (_, predicted) in cases.items():
    print(f"{name}: {measured[name]:.5f} | {predicted:.5f}")
print(f"-- lattice +1->+2 energy (a = {A_NM} nm): L, raw, corrected --")
for s in (4, 6, 8, 12, 20):
    raw = data[ion][s] * to_ev
    print(f"{s*A_NM:.1f} nm: {raw:.4f} eV, {raw + shift/s*to_ev:.4f} eV")
print(f"infinite-cell limit: {limit[ion] * to_ev:.4f} eV")
print(f"decay power of remainder (4 to 5 nm): {power:.3f}")
print("-- neglected effects, example's numbers --")
print(f"charge width {WIDTH_NM:.2f} nm lowers correction in uniform medium by: "
      f"{width_term:.4f} eV")
print(f"anisotropic eps_s {aniso_s}, eps_inf {aniso_i}:")
print(f"  change of correction, axes along cell edges: {aniso - main:+.4f} eV")
print(f"eps_s lower by 10%: {correction(Q, D, es=0.9*EPS_S)-main:+.4f} eV")
print(f"eps_inf lower by 10%: {correction(Q, D, ei=0.9*EPS_INF)-main:+.4f} eV")
print(f"isolated-centre field at L/2, before: {field*Q/EPS_S:.2f} MV/cm")
print(f"same, just after: {field*(Q/EPS_S + D/EPS_INF):.2f} MV/cm")
print("all tests passed")
```

Running it gives:

```
Madelung constant alpha: 2.837297
e^2/(4 pi eps_vac): 1.43996 eV nm
eps_inf, eps_s (rough, hafnia-like): 5.0, 22.0
cell side L: 1.00 nm
alpha e^2/(8 pi eps_vac L): 2.0428 eV
-- V_O(+) -> V_O(2+), vertical --
cross term (static): 0.1857 eV
self term (high-frequency): 0.4086 eV
correction to vertical energy: 0.5943 eV
same, in kJ/mol: 57.34 kJ/mol
wrong recipe, all static: 0.2786 eV
wrong recipe, all high-frequency: 1.2257 eV
wrong recipe, (q+d)^2/eps_inf - q^2/eps_s: 1.5414 eV
initial-state correction: 0.0929 eV
frozen final-state total correction: 0.6871 eV
relaxed final-state correction: 0.3714 eV
relaxation-energy correction: 0.3157 eV
electron capture V_O(2+) -> V_O(+), leading term: 0.0371 eV
-- lattice test: 1/L screening factor, measured | formula --
charging 0->+1, relaxed: 0.04545 | 0.04545
vertical +1->+2: 0.29090 | 0.29091
vertical +2->+1: 0.01818 | 0.01818
vertical 0->+1: 0.19999 | 0.20000
+1->+2, ions at bulk sites: 0.59998 | 0.60000
relaxation after +1->+2: 0.15454 | 0.15455
-- lattice +1->+2 energy (a = 0.25 nm): L, raw, corrected --
1.0 nm: 0.7694 eV, 1.3637 eV
1.5 nm: 0.9302 eV, 1.3264 eV
2.0 nm: 1.0198 eV, 1.3170 eV
3.0 nm: 1.1142 eV, 1.3123 eV
5.0 nm: 1.1919 eV, 1.3107 eV
infinite-cell limit: 1.3103 eV
decay power of remainder (4 to 5 nm): 3.003
-- neglected effects, example's numbers --
charge width 0.10 nm lowers correction in uniform medium by: 0.0263 eV
anisotropic eps_s (18.0, 22.0, 26.0), eps_inf (4.5, 5.0, 5.5):
  change of correction, axes along cell edges: +0.0008 eV
eps_s lower by 10%: +0.0206 eV
eps_inf lower by 10%: +0.0454 eV
isolated-centre field at L/2, before: 2.62 MV/cm
same, just after: 14.14 MV/cm
all tests passed
```
